# Magnetic shielding by a Dirac 1s electron, derived in two ways: test program

```python
# Result under test: magnetic shielding of a point nuclear dipole by a Dirac
# 1s electron (point nucleus, infinitely heavy, no QED),
#   sigma = (4 alpha a/9) [3/(2g-1) - 2/g - 1/3 + 1/(6(1+g))]
#         = (alpha a/3) [1 + (97/36) a^2 + ...],
# a = Z alpha, g = sqrt(1-a^2) = 1s energy in units of m c^2.
# Units hbar = c = m_e = 1.  Spinors are (P Omega_k, i Q Omega_-k)/r.
# W = (r x alpha)_z (uniform field), T = W/r^3 (nuclear dipole).
# S_k = radial second-order sum of r^-2 and r couplings in channel k.
import numpy as np
import sympy as sp
from scipy.constants import fine_structure as ALPHA
from scipy.integrate import solve_ivp
from scipy.special import roots_genlaguerre, eval_genlaguerre, gammaln

PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
ZERO2 = np.zeros((2, 2))
DIRAC_ALPHA = [np.block([[ZERO2, s], [s, ZERO2]]) for s in PAULI]
DIRAC_BETA = np.diag([1.0, 1.0, -1.0, -1.0])


def s_channel_formula(a):
    g = np.sqrt(1 - a * a)
    return a * (4 - g - 2 * g * g) / (2 * g * (2 * g - 1))


def d_channel_formula(a):
    g = np.sqrt(1 - a * a)
    return a * (g + 2) / (3 * (1 + g))


def bracket(g):
    return 3 / (2 * g - 1) - 2 / g - sp.Rational(1, 3) + 1 / (6 * (1 + g))


def shielding_formula(a):
    return 4 * ALPHA * a / 9 * float(bracket(np.sqrt(1 - a * a)))


def s_channel_by_diagonalization(a, size=24):
    """Explicit sum over a discretized Dirac spectrum, kappa = -1.
    Returns sum, its positive-energy part, ground energy, <W radial>."""
    g, kappa, lam = np.sqrt(1 - a * a), -1, 1.2 * a
    n = np.arange(size)[:, None]
    norm = np.exp(0.5 * (np.log(2 * lam) + gammaln(n + 1)
                         - gammaln(n + 2 * g + 1)))
    x, w = roots_genlaguerre(size + 6, 2 * g - 1)
    lag = norm * eval_genlaguerre(n, 2 * g, x[None, :])
    dlag = np.zeros_like(lag)
    dlag[1:] = -norm[1:] * eval_genlaguerre(n[1:] - 1, 2 * g + 1, x[None, :])
    inv_r = (lag * w) @ lag.T
    deriv = (lag * w * x) @ ((g / x - 0.5) * lag + dlag).T
    r_mat = (lag * w * x**2) @ lag.T / (4 * lam**2)
    x2, w2 = roots_genlaguerre(size + 6, 2 * g - 2)
    lag2 = norm * eval_genlaguerre(n, 2 * g, x2[None, :])
    inv_r2 = 2 * lam * (lag2 * w2) @ lag2.T
    one, zero = np.eye(size), np.zeros((size, size))
    ham = np.block([[one - a * inv_r, -deriv + kappa * inv_r],
                    [deriv + kappa * inv_r, -one - a * inv_r]])
    assert np.allclose(ham, ham.T, atol=1e-9)
    energy, vec = np.linalg.eigh((ham + ham.T) / 2)
    k = int(np.argmin(abs(energy - g)))
    field = vec.T @ np.block([[zero, r_mat], [r_mat, zero]]) @ vec[:, k]
    dipole = vec.T @ np.block([[zero, inv_r2], [inv_r2, zero]]) @ vec[:, k]
    others = np.arange(2 * size) != k
    terms = (field * dipole)[others] / (energy[k] - energy[others])
    return terms.sum(), terms[energy[others] > 0].sum(), energy[k], field[k]


def d_channel_by_integration(a):
    """kappa = 2: uniform-field response by two-sided numerical integration,
    then its overlap with the dipole coupling."""
    g, kappa = np.sqrt(1 - a * a), 2
    q = -a / (1 + g)
    norm = np.exp(0.5 * (np.log((1 + g) / 2) + (2 * g + 1) * np.log(2 * a)
                         - gammaln(2 * g + 1)))

    def rhs(r, y, source):
        big = norm * r**g * np.exp(-a * r)
        small = q * big
        up, low = y[0], y[1]
        return [-kappa * up / r + (g + 1 + a / r) * low - source * r * big,
                kappa * low / r - (g - 1 + a / r) * up + source * r * small,
                (small * up + big * low) / r**2]

    def run(start, stop, y0, source):
        sol = solve_ivp(rhs, (start, stop), y0, method="DOP853",
                        args=(source,), rtol=1e-10, atol=1e-22)
        assert sol.success
        return sol.y[:, -1]

    r_in, r_mid, r_out = 1e-5 / a, 2 / a, 40 / a
    s = np.sqrt(kappa**2 - a * a)
    hom_o = run(r_in, r_mid, [1e-10, 1e-10 * (s + kappa) / a, 0], 0.0)
    par_o = run(r_in, r_mid, [0, 0, 0], 1.0)
    hom_i = run(r_out, r_mid, [1e-12, 1e-12 * q, 0], 0.0)
    par_i = run(r_out, r_mid, [0, 0, 0], 1.0)
    c, d = np.linalg.solve(np.column_stack([hom_o[:2], -hom_i[:2]]),
                           par_i[:2] - par_o[:2])
    return par_o[2] + c * hom_o[2] - par_i[2] - d * hom_i[2]


# --- angular weights and isotropy, by quadrature over the sphere
mu, w_mu = np.polynomial.legendre.leggauss(6)
directions, weights = [], []
for c_th, w_th in zip(mu, w_mu):
    for phi in 2 * np.pi * np.arange(10) / 10:
        s_th = np.sqrt(1 - c_th**2)
        directions.append([s_th * np.cos(phi), s_th * np.sin(phi), c_th])
        weights.append(w_th / 20)
directions, weights = np.array(directions), np.array(weights)
sigma_r = np.einsum("pk,kab->pab", directions, PAULI)
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1, -1
cross = np.einsum("jkl,pk,lab->jpab", levi, directions, PAULI)
projection = np.einsum("p,pab,jpbc->jac", weights, sigma_r, cross)
part_half = np.einsum("pab,jbc->jpac", sigma_r, projection)
angular_weight = []
for part in (part_half, cross - part_half):
    gram = np.einsum("p,ipba,jpbc->ijac", weights, part.conj(), part)
    gram = (gram + gram.transpose(1, 0, 2, 3)) / 2
    value = gram[2, 2, 0, 0].real
    assert np.allclose(gram, value * np.einsum("ij,ac->ijac", np.eye(3),
                                               np.eye(2)), atol=1e-12)
    angular_weight.append(value)
assert np.allclose(angular_weight, [4 / 9, 2 / 9], atol=1e-12)


# --- closed-form perturbed spinors in the Cartesian Dirac equation
def spinor(pos, up, low, kappa):
    r = np.linalg.norm(pos)
    n = pos / r
    s_r = np.einsum("k,kab->ab", n, PAULI)
    chi = np.array([1.0, 0.0], dtype=complex)
    if kappa == -1:
        upper, lower = chi, -s_r @ chi
    else:
        lower = 3 / np.sqrt(2) * (n[2] * chi - s_r @ chi / 3)
        upper = -s_r @ lower
    return np.concatenate([up(r) * upper, 1j * low(r) * lower]) / r


def dirac_h(func, pos, a):
    r = np.linalg.norm(pos)
    h = 2e-3 * r
    out = DIRAC_BETA @ func(pos) - a / r * func(pos)
    for k in range(3):
        e = np.zeros(3)
        e[k] = h
        slope = (8 * (func(pos + e) - func(pos - e))
                 - func(pos + 2 * e) + func(pos - 2 * e)) / (12 * h)
        out = out - 1j * DIRAC_ALPHA[k] @ slope
    return out


worst_residual = 0.0
for a in (0.3, 0.6):
    g = np.sqrt(1 - a * a)
    q = -a / (1 + g)

    def P(r): return r**g * np.exp(-a * r)
    def Q(r): return q * P(r)
    def Xs(r): return P(r) * (-(2 * g + 1) / 2 - (2 * g + 3) * q * r / 2)
    def Ys(r): return P(r) * (-(2 * g + 1) * q / 2 + (2 * g - 1) * r / 2)
    def Xd(r): return -P(r) / r * (1 + a * r / 3) / (1 + g)
    def Yd(r): return -a * q * P(r) / (3 * (1 + g))

    def ground(p): return spinor(p, P, Q, -1)
    def resp_s(p): return -2 / 3 * spinor(p, Xs, Ys, -1)
    def resp_d(p): return -np.sqrt(2) / 3 * spinor(p, Xd, Yd, 2)

    for pos in (np.array([0.7, -0.4, 0.9]), np.array([-1.5, 2.0, 0.6])):
        r = np.linalg.norm(pos)
        w_op = pos[0] * DIRAC_ALPHA[1] - pos[1] * DIRAC_ALPHA[0]
        swapped = -2 / 3 * spinor(pos, Q, P, -1)   # kappa=-1 part of W psi / r
        mean_w = (2 * g + 1) / 3
        res = [g * ground(pos) - dirac_h(ground, pos, a),
               g * resp_s(pos) - dirac_h(resp_s, pos, a)
               - (r * swapped - mean_w * ground(pos)),
               g * resp_d(pos) - dirac_h(resp_d, pos, a)
               - (w_op @ ground(pos) / r**3 - swapped / r**2)]
        worst_residual = max(worst_residual, np.max(np.abs(res)))
assert worst_residual < 1e-7        # fourth-order difference error

# --- channel sums and total shielding against independent numerics
a50 = 50 * ALPHA
numeric = {}
for a in (0.05, 0.1, a50, 0.6):
    g = np.sqrt(1 - a * a)
    s_sum, s_pos, e0, w0 = s_channel_by_diagonalization(a)
    d_sum = d_channel_by_integration(a)
    assert abs(e0 - g) < 1e-10
    assert abs(w0 + (2 * g + 1) / 2) < 1e-7
    assert abs(s_sum / s_channel_formula(a) - 1) < 1e-7
    assert abs(d_sum / d_channel_formula(a) - 1) < 1e-7
    total = ALPHA * (angular_weight[0] * s_sum + angular_weight[1] * d_sum)
    assert abs(total / shielding_formula(a) - 1) < 1e-7
    numeric[a] = (s_sum, d_sum, total, s_pos / s_sum, w0)

# --- the coefficient 97/36: symbolic series and numerical extrapolation
z = sp.symbols("z", positive=True)
series = sp.series(sp.Rational(4, 3) * bracket(sp.sqrt(1 - z**2)), z, 0, 6)
series = sp.expand(series.removeO())
c0, c2, c4 = [series.coeff(z, k) for k in (0, 2, 4)]
assert c0 == 1 and c2 == sp.Rational(97, 36)
slope = {a: (3 * numeric[a][2] / (ALPHA * a) - 1) / a**2 for a in (0.05, 0.1)}
extrapolated = (4 * slope[0.05] - slope[0.1]) / 3
assert abs(extrapolated - 97 / 36) < 1e-3   # remainder of order a^4

# --- leading shielding is carried by negative-energy states
assert abs(numeric[0.05][3]) < 0.1
assert abs(numeric[0.05][3]) < 0.5 * abs(numeric[0.1][3])

print(f"fine-structure constant alpha = {ALPHA:.10f}")
print(f"angular weight kappa=-1: {angular_weight[0]:.6f}, "
      f"kappa=2: {angular_weight[1]:.6f}")
print(f"largest residual of Cartesian Dirac equations = {worst_residual:.1e}")
print(f"series: coefficient of a^2 = {c2} = {float(c2):.6f}")
print(f"series: coefficient of a^4 = {c4} = {float(c4):.6f}")
print(f"a^2 coefficient extrapolated from numerics = {extrapolated:.5f}")
for a in (0.05, 0.1):
    print(f"a={a}: positive-energy share of S(kappa=-1) = {numeric[a][3]:.5f}")
g50 = np.sqrt(1 - a50**2)
s50, d50, t50, _, w50 = numeric[a50]
print("Worked example, one-electron ion Z = 50")
print(f"a = {a50:.6f}, gamma = {g50:.6f}, q = {-a50/(1+g50):.6f}")
print(f"epsilon (radial mean) = {w50:.6f} hbar/(m c)")
print(f"bound-electron g factor = {-4*w50/3:.6f}")
print(f"S(kappa=-1): formula {s_channel_formula(a50):.8f}, "
      f"sum over states {s50:.8f}")
print(f"S(kappa=2):  formula {d_channel_formula(a50):.8f}, "
      f"integration {d50:.8f}")
print(f"sigma: formula {1e6*shielding_formula(a50):.4f} ppm, "
      f"numerics {1e6*t50:.4f} ppm")
print("Z, a, closed form, leading term, with 97/36 term (ppm), "
      "truncation error (%)")
for charge in (1, 20, 50, 80):
    a = charge * ALPHA
    full, lead = shielding_formula(a), ALPHA * a / 3
    cut = lead * (1 + float(c2) * a * a)
    print(f"{charge:3d} {a:.6f} {1e6*full:12.5f} {1e6*lead:12.5f} "
          f"{1e6*cut:12.5f} {100*(cut/full-1):10.5f}")
print(f"pole gamma = 1/2 lies at Z = {np.sqrt(3)/2/ALPHA:.2f}")
print("all assertions hold")
```

Printed output:

```
fine-structure constant alpha = 0.0072973526
angular weight kappa=-1: 0.444444, kappa=2: 0.222222
largest residual of Cartesian Dirac equations = 6.2e-11
series: coefficient of a^2 = 97/36 = 2.694444
series: coefficient of a^4 = 289/72 = 4.013889
a^2 coefficient extrapolated from numerics = 2.69430
a=0.05: positive-energy share of S(kappa=-1) = 0.02136
a=0.1: positive-energy share of S(kappa=-1) = 0.07907
Worked example, one-electron ion Z = 50
a = 0.364868, gamma = 0.931059, q = -0.188947
epsilon (radial mean) = -1.431059 hbar/(m c)
bound-electron g factor = 1.908079
S(kappa=-1): formula 0.30346338, sum over states 0.30346338
S(kappa=2):  formula 0.18460483, integration 0.18460483
sigma: formula 1283.5745 ppm, numerics 1283.5745 ppm
Z, a, closed form, leading term, with 97/36 term (ppm), truncation error (%)
  1 0.007297     17.75300     17.75045     17.75300   -0.00000
 20 0.145947    376.05070    355.00903    375.38411   -0.17726
 50 0.364868   1283.57447    887.52257   1205.88317   -6.05273
 80 0.583788   3984.53210   1420.03612   2724.04112  -31.63460
pole gamma = 1/2 lies at Z = 118.68
all assertions hold
```
